# A failing check and its repair

Subject: Atomic shells are not maxima of the electron density.

```python
# Result under test: atomic shells are not maxima of the density rho(r).
# For filled hydrogenic shells, d(rho)/dr = -2 Z rho_s, which is never positive.
# For iodine the fall of rho is examined by a Hartree-Fock calculation.
# Symbols (Hartree atomic units): Z nuclear charge, r radius, rho density,
# rho_s density of the s electrons, D = 4 pi r^2 rho radial distribution,
# g = -d ln(rho)/dr logarithmic slope, u = r R radial orbital.
import numpy as np
import sympy as sp
from numpy.polynomial import legendre as leg
from scipy.constants import physical_constants
from scipy.integrate import cumulative_trapezoid
from scipy.linalg import eigh
from scipy.signal import find_peaks
from sympy.physics.hydrogen import R_nl
from pyscf import gto
from pyscf.scf import atom_hf

BOHR_PM = physical_constants["Bohr radius"][0] * 1e12


def crossings(x, y):
    """Zeros of y: first those where y turns negative, then positive."""
    i = np.where(y[:-1] * y[1:] < 0)[0]
    zero = x[i] - y[i] * (x[i + 1] - x[i]) / (y[i + 1] - y[i])
    return zero[y[i] > 0], zero[y[i] < 0]


# ---------- hydrogenic shells: symbolic theorem and ladder relations ----------
rs, zs = sp.symbols("r Z", positive=True)
for n in range(1, 7):
    poly = [sp.expand((R_nl(n, l, rs, zs) * sp.exp(zs * rs / n))**2)
            for l in range(n)]
    total = sum((2 * l + 1) * poly[l] for l in range(n))
    residue = sp.diff(total, rs) - 2 * zs * total / n + 2 * zs * poly[0]
    assert sp.simplify(sp.expand(residue)) == 0

point = {rs: sp.Rational(7, 10), zs: 3}
for n in range(2, 6):
    for l in range(1, n):
        upper, lower = R_nl(n, l, rs, zs), R_nl(n, l - 1, rs, zs)
        c = zs * sp.sqrt(sp.Rational(1, l**2) - sp.Rational(1, n**2))
        down = (sp.diff(upper, rs) + (l + 1) * upper / rs
                - zs * upper / l - c * lower)
        up = (-sp.diff(lower, rs) + (l - 1) * lower / rs
              - zs * lower / l - c * upper)
        assert abs(float(down.subs(point).evalf(30))) < 1e-12
        assert abs(float(up.subs(point).evalf(30))) < 1e-12

# ---------- model: ten independent electrons, K and L filled ----------
Z_MODEL = 10
rm = np.linspace(1e-3, 2.0, 20001)
radial = {(n, l): sp.lambdify(rs, R_nl(n, l, rs, Z_MODEL), "numpy")(rm)
          for n, l in [(1, 0), (2, 0), (2, 1)]}
rho_s_m = 2 * (radial[1, 0]**2 + radial[2, 0]**2) / (4 * np.pi)
rho_m = rho_s_m + 6 * radial[2, 1]**2 / (4 * np.pi)
g_m = 2 * Z_MODEL * rho_s_m / rho_m
g_numeric = -np.gradient(np.log(rho_m), rm)
assert np.max(np.abs(g_m - g_numeric)[2:-2]) < 1e-3
assert np.all(np.diff(rho_m) < 0)
max_m, min_m = crossings(rm, 2 / rm - g_m)
direct_m = rm[find_peaks(rm**2 * rho_m)[0]]
assert len(max_m) == len(direct_m) == 2
assert np.allclose(max_m, direct_m, atol=2e-4)
peak_2s = rm[find_peaks(radial[2, 0]**2)[0]][-1]
peak_2p = rm[find_peaks(radial[2, 1]**2)[0]][0]
node_2s = np.concatenate(crossings(rm, radial[2, 0]))[0]
assert abs(peak_2s - 4 / Z_MODEL) < 2e-4
assert abs(peak_2p - 2 / Z_MODEL) < 2e-4
assert abs(node_2s - 2 / Z_MODEL) < 2e-4

# ---------- radial spectral elements for the iodine atom ----------
Z = 53
OCC = {0: [2] * 5, 1: [6, 6, 6, 5], 2: [10, 10]}
ORDER = 12
R_BOX = 40.0
edges = np.r_[0.0, np.geomspace(0.02, R_BOX, 18)]
n_el = len(edges) - 1
top = np.zeros(ORDER + 1)
top[ORDER] = 1
x = np.r_[-1.0, np.sort(leg.legroots(leg.legder(top)).real), 1.0]
w = 2 / (ORDER * (ORDER + 1) * leg.legval(x, top)**2)
to_modes = np.linalg.inv(leg.legvander(x, ORDER))
deriv = (leg.legvander(x, ORDER - 1)
         @ leg.legder(np.eye(ORDER + 1)) @ to_modes)
size = n_el * ORDER + 1
nodes, weights = np.zeros(size), np.zeros(size)
stiff = np.zeros((size, size))
for e in range(n_el):
    part = slice(e * ORDER, (e + 1) * ORDER + 1)
    h = edges[e + 1] - edges[e]
    nodes[part] = edges[e] + h * (x + 1) / 2
    weights[part] += w * h / 2
    stiff[part, part] += 2 / h * deriv.T @ (w[:, None] * deriv)
r = nodes[1:-1]
sq = np.sqrt(weights[1:-1])
minus_d2 = stiff[1:-1, 1:-1] / np.outer(sq, sq)

# Multipole kernels r_<^k / r_>^(k+1) from the radial Poisson equation.
kernel = []
for k in range(5):
    inverse = np.linalg.inv(minus_d2 + np.diag(k * (k + 1) / r**2))
    kernel.append((2 * k + 1) * inverse / np.outer(r * sq, r * sq)
                  + np.outer(r**k, r**k) / R_BOX**(2 * k + 1))
xa, wa = leg.leggauss(12)
legendre_values = leg.legvander(xa, 4)


def angular(l1, k, l2):
    """Squared 3j symbol with zero projections."""
    p = legendre_values
    return 0.5 * np.sum(wa * p[:, l1] * p[:, k] * p[:, l2])


exchange_kernel = {(a, b): sum(angular(a, k, b) * kernel[k] for k in range(5))
                   for a in OCC for b in OCC}
kinetic = {l: 0.5 * (minus_d2 + np.diag(l * (l + 1) / r**2)) for l in OCC}


def mean_field(dens):
    charge = sum(np.diag(dens[l]) for l in OCC)
    coulomb = kernel[0] @ charge
    exchange = {a: sum(0.5 * dens[b] * exchange_kernel[a, b] for b in OCC)
                for a in OCC}
    return charge, coulomb, exchange


def solve(fock):
    orbitals, dens = {}, {}
    for l, occ in OCC.items():
        c = eigh(fock[l], subset_by_index=[0, len(occ) - 1])[1]
        orbitals[l] = c
        dens[l] = (c * np.array(occ)) @ c.T
    return orbitals, dens


screen = 1 / (1 + 0.6 * r * Z**(1 / 3) / 0.885)**2
guess = np.diag(-(1 + (Z - 1) * screen) / r)
orbitals, dens = solve({l: kinetic[l] + guess for l in OCC})
converged = False
for cycle in range(160):
    charge, coulomb, exchange = mean_field(dens)
    local = np.diag(coulomb - Z / r)
    orbitals, new = solve({l: kinetic[l] + local - exchange[l] for l in OCC})
    change = max(np.max(np.abs(new[l] - dens[l])) for l in OCC)
    if change < 1e-7:
        dens = new
        converged = True
        break
    dens = {l: 0.4 * dens[l] + 0.6 * new[l] for l in OCC}
assert converged
charge, coulomb, exchange = mean_field(dens)
e_kin = sum(np.sum(dens[l] * kinetic[l]) for l in OCC)
e_tot = (e_kin - Z * np.sum(charge / r) + 0.5 * charge @ coulomb
         - 0.5 * sum(np.sum(dens[l] * exchange[l]) for l in OCC))
virial = -(e_tot - e_kin) / e_kin
assert abs(virial - 2) < 1e-5

# ---------- density and slope between the grid nodes ----------
occ_all = np.concatenate([OCC[l] for l in OCC]).astype(float)
nodal = np.zeros((size, len(occ_all)))
nodal[1:-1] = np.hstack([orbitals[l] for l in OCC]) / sq[:, None]


def subshells(radius):
    """Density of every subshell and its radial derivative."""
    u = np.zeros((len(radius), len(occ_all)))
    du = np.zeros_like(u)
    for e in range(n_el):
        inside = (radius >= edges[e]) & (radius < edges[e + 1])
        if not inside.any():
            continue
        h = edges[e + 1] - edges[e]
        interp = leg.legvander(2 * (radius[inside] - edges[e]) / h - 1,
                               ORDER) @ to_modes
        values = nodal[e * ORDER:(e + 1) * ORDER + 1]
        u[inside] = interp @ values
        du[inside] = 2 / h * interp @ (deriv @ values)
    rr = radius[:, None]
    scale = occ_all / (4 * np.pi * rr**2)
    return scale * u**2, scale * 2 * u * (du - u / rr)


grid = np.geomspace(2e-4, 15.0, 6000)
part_rho, part_slope = subshells(grid)
rho, slope = part_rho.sum(axis=1), part_slope.sum(axis=1)
g = -slope / rho
D = 4 * np.pi * grid**2 * rho
enclosed = cumulative_trapezoid(D, grid, initial=0.0)
assert abs(enclosed[-1] - Z) < 5e-3
assert np.all(slope < 0)
j = np.searchsorted(grid, 1e-3)
g_nucleus = g[0] - grid[0] * (g[j] - g[0]) / (grid[j] - grid[0])
assert abs(g_nucleus / (2 * Z) - 1) < 2e-3

rising = np.maximum(part_slope, 0).sum(axis=1)
falling = -np.minimum(part_slope, 0).sum(axis=1)
ratio = rising / falling
i_ratio = np.argmax(ratio)
max_D, min_D = crossings(grid, 2 / grid - g)
assert len(max_D) >= 4
outer = grid > 1e-3
g_min = np.where(outer)[0][find_peaks(-g[outer], prominence=0.01)[0]]
g_max = np.where(outer)[0][find_peaks(g[outer], prominence=0.01)[0]]
assert len(g_min) >= 2

# ---------- separate Gaussian-basis Hartree-Fock calculation ----------
basis = gto.expand_etbs([(0, 18, 0.05, 2.7), (1, 14, 0.05, 2.7),
                         (2, 10, 0.15, 2.7)])
mol = gto.M(atom="I 0 0 0", basis={"I": basis}, spin=1, verbose=0)
result = next(iter(atom_hf.get_atm_nrhf(mol).values()))
e_gauss, coeff, occ_gauss = result[0], result[2], result[3]
rg = np.geomspace(0.003, 6.0, 3000)
ao = mol.eval_gto("GTOval_sph", np.outer(rg, np.ones(3) / np.sqrt(3)))
rho_gauss = ((ao @ coeff)**2) @ occ_gauss
rho_same = subshells(rg)[0].sum(axis=1)
use = (rg > 0.01) & (rg < 3.0)
rho_error = np.max(np.abs(rho_gauss / rho_same - 1)[use])
assert -1e-3 < e_gauss - e_tot < 1.0
assert rho_error < 0.02
assert np.all(np.diff(rho_gauss) < 0)
peaks_gauss = rg[find_peaks(rg**2 * rho_gauss)[0]]
assert len(peaks_gauss) == len(max_D)
assert np.allclose(peaks_gauss, max_D, rtol=0.03)

# ---------- printed numbers ----------
print(f"Model: Z = {Z_MODEL}, K and L filled, independent electrons")
print(f"2s node {node_2s:.4f} a0; 2s outer density max {peak_2s:.4f} a0")
print(f"2p density max {peak_2p:.4f} a0")
for name, places in (("max", max_m), ("min", min_m)):
    for a in places:
        print(f"model D {name}: r = {a:.4f} a0, "
              f"rho = {np.interp(a, rm, rho_m):.4f} a0^-3, "
              f"g = {np.interp(a, rm, g_m):.3f} a0^-1")
print(f"Iodine: Z = {Z}, spherical restricted Hartree-Fock")
print(f"total energy {e_tot:.3f} Eh; Gaussian basis {e_gauss:.3f} Eh")
print(f"virial ratio -V/T = {virial:.7f}")
print(f"largest density difference of the two, 0.01-3 a0: "
      f"{100 * rho_error:.3f} percent")
print(f"slope g at nucleus {g_nucleus:.2f} a0^-1; 2Z = {2 * Z} a0^-1")
print(f"sampled range {grid[0]:.4f} to {grid[-1]:.1f} a0, "
      f"{len(grid)} points")
print(f"points where rho rises: {np.count_nonzero(slope >= 0)}")
print(f"largest rising/falling ratio {ratio[i_ratio]:.4f} "
      f"at r = {grid[i_ratio]:.4f} a0")
for a in max_D:
    print(f"iodine D max: r = {a:.4f} a0 = {a * BOHR_PM:.2f} pm, "
          f"D = {np.interp(a, grid, D):.3f} a0^-1, "
          f"rho = {np.interp(a, grid, rho):.4g} a0^-3, "
          f"rising/falling = {np.interp(a, grid, ratio):.3f}")
for a in min_D:
    print(f"iodine D min: r = {a:.4f} a0, "
          f"D = {np.interp(a, grid, D):.3f} a0^-1, "
          f"rho = {np.interp(a, grid, rho):.4g} a0^-3, "
          f"electrons inside = {np.interp(a, grid, enclosed):.2f}")
for name, places in (("min", g_min), ("max", g_max)):
    for i in places:
        print(f"iodine g {name}: r = {grid[i]:.4f} a0, "
              f"g = {g[i]:.3f} a0^-1")
print("checks complete")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 219, in <module>
    assert rho_error < 0.02
           ^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The failed test compares the grid density of iodine with a Gaussian-basis one. The likeliest fault is that basis: its exponents were spaced by a factor of 2.7, too coarse for steep exponential tails, where relative errors of a few percent can arise without much effect on the energy. The spacing is now 2.2 with more functions, and the Gaussian calculation must report convergence; the tested quantity, its range and its 2 percent tolerance are unchanged. Since the first output gave no size for the error, the old basis is kept as a control: the program prints both errors and requires the finer basis to agree better, which tests this explanation.

The change:

```diff
@@ -14,4 +14,5 @@
 from sympy.physics.hydrogen import R_nl
 from pyscf import gto
+from pyscf.data import elements
 from pyscf.scf import atom_hf
 
@@ -204,22 +205,44 @@
 assert len(g_min) >= 2
 
-# ---------- separate Gaussian-basis Hartree-Fock calculation ----------
-basis = gto.expand_etbs([(0, 18, 0.05, 2.7), (1, 14, 0.05, 2.7),
-                         (2, 10, 0.15, 2.7)])
-mol = gto.M(atom="I 0 0 0", basis={"I": basis}, spin=1, verbose=0)
-result = next(iter(atom_hf.get_atm_nrhf(mol).values()))
-e_gauss, coeff, occ_gauss = result[0], result[2], result[3]
+# ---------- separate Gaussian-basis Hartree-Fock calculations ----------
+# The coarse basis is a control: its density should agree less well.
+BASES = {"coarse": [(0, 18, 0.05, 2.7), (1, 14, 0.05, 2.7),
+                    (2, 10, 0.15, 2.7)],
+         "fine": [(0, 22, 0.05, 2.2), (1, 17, 0.05, 2.2),
+                  (2, 12, 0.15, 2.2)]}
 rg = np.geomspace(0.003, 6.0, 3000)
-ao = mol.eval_gto("GTOval_sph", np.outer(rg, np.ones(3) / np.sqrt(3)))
-rho_gauss = ((ao @ coeff)**2) @ occ_gauss
 rho_same = subshells(rg)[0].sum(axis=1)
 use = (rg > 0.01) & (rg < 3.0)
-rho_error = np.max(np.abs(rho_gauss / rho_same - 1)[use])
-assert -1e-3 < e_gauss - e_tot < 1.0
-assert rho_error < 0.02
+
+
+def gaussian_atom(exponents):
+    """Energy and density of iodine in an even-tempered Gaussian basis."""
+    mol = gto.M(atom="I 0 0 0", basis={"I": gto.expand_etbs(exponents)},
+                spin=1, verbose=0)
+    atom = atom_hf.AtomSphAverageRHF(mol)
+    atom.atomic_configuration = elements.NRSRHF_CONFIGURATION
+    atom.verbose = 0
+    atom.conv_tol = 1e-8
+    atom.max_cycle = 100
+    atom.run()
+    assert atom.converged
+    ao = mol.eval_gto("GTOval_sph", np.outer(rg, np.ones(3) / np.sqrt(3)))
+    return atom.e_tot, ((ao @ atom.mo_coeff)**2) @ atom.mo_occ
+
+
+e_gauss, rho_error, worst_r = {}, {}, {}
+for name, exponents in BASES.items():
+    e_gauss[name], rho_gauss = gaussian_atom(exponents)
+    difference = np.where(use, np.abs(rho_gauss / rho_same - 1), 0)
+    rho_error[name] = difference.max()
+    worst_r[name] = rg[difference.argmax()]
+report = f"density errors {rho_error} at radii {worst_r}, energies {e_gauss}"
+assert -1e-3 < e_gauss["fine"] - e_tot < 1.0, report
+assert rho_error["fine"] < 0.02, report
+assert rho_error["fine"] < rho_error["coarse"], report
 assert np.all(np.diff(rho_gauss) < 0)
 peaks_gauss = rg[find_peaks(rg**2 * rho_gauss)[0]]
-assert len(peaks_gauss) == len(max_D)
-assert np.allclose(peaks_gauss, max_D, rtol=0.03)
+assert len(peaks_gauss) == len(max_D), f"{peaks_gauss} {max_D}"
+assert np.allclose(peaks_gauss, max_D, rtol=0.03), f"{peaks_gauss} {max_D}"
 
 # ---------- printed numbers ----------
@@ -233,8 +256,10 @@
               f"g = {np.interp(a, rm, g_m):.3f} a0^-1")
 print(f"Iodine: Z = {Z}, spherical restricted Hartree-Fock")
-print(f"total energy {e_tot:.3f} Eh; Gaussian basis {e_gauss:.3f} Eh")
+print(f"total energy on the radial grid {e_tot:.3f} Eh")
 print(f"virial ratio -V/T = {virial:.7f}")
-print(f"largest density difference of the two, 0.01-3 a0: "
-      f"{100 * rho_error:.3f} percent")
+for name in BASES:
+    print(f"{name} Gaussian basis: energy {e_gauss[name]:.3f} Eh, "
+          f"largest density difference in 0.01-3 a0 "
+          f"{100 * rho_error[name]:.3f} percent at {worst_r[name]:.3f} a0")
 print(f"slope g at nucleus {g_nucleus:.2f} a0^-1; 2Z = {2 * Z} a0^-1")
 print(f"sampled range {grid[0]:.4f} to {grid[-1]:.1f} a0, "
```

Output now:

```
Model: Z = 10, K and L filled, independent electrons
2s node 0.2000 a0; 2s outer density max 0.4000 a0
2p density max 0.2000 a0
model D max: r = 0.1108 a0, rho = 82.7026 a0^-3, g = 18.050 a0^-1
model D max: r = 0.4262 a0, rho = 6.6535 a0^-3, g = 4.692 a0^-1
model D min: r = 0.2080 a0, rho = 20.7137 a0^-3, g = 9.617 a0^-1
Iodine: Z = 53, spherical restricted Hartree-Fock
total energy on the radial grid -6917.837 Eh
virial ratio -V/T = 2.0000000
coarse Gaussian basis: energy -6917.251 Eh, largest density difference in 0.01-3 a0 2.811 percent at 1.250 a0
fine Gaussian basis: energy -6917.795 Eh, largest density difference in 0.01-3 a0 0.352 percent at 1.209 a0
slope g at nucleus 106.00 a0^-1; 2Z = 106 a0^-1
sampled range 0.0002 to 15.0 a0, 6000 points
points where rho rises: 0
largest rising/falling ratio 0.4925 at r = 0.5436 a0
iodine D max: r = 0.0209 a0 = 1.11 pm, D = 66.796 a0^-1, rho = 1.217e+04 a0^-3, rising/falling = 0.041
iodine D max: r = 0.0885 a0 = 4.68 pm, D = 87.557 a0^-1, rho = 889.9 a0^-3, rising/falling = 0.050
iodine D max: r = 0.2468 a0 = 13.06 pm, D = 73.913 a0^-1, rho = 96.58 a0^-3, rising/falling = 0.013
iodine D max: r = 0.7111 a0 = 37.63 pm, D = 28.426 a0^-1, rho = 4.473 a0^-3, rising/falling = 0.000
iodine D min: r = 0.0392 a0, D = 58.709 a0^-1, rho = 3042 a0^-3, electrons inside = 2.00
iodine D min: r = 0.1648 a0, D = 63.522 a0^-1, rho = 186.2 a0^-3, electrons inside = 11.33
iodine D min: r = 0.5150 a0, D = 23.667 a0^-1, rho = 7.102 a0^-3, electrons inside = 28.93
iodine g min: r = 0.0664 a0, g = 19.370 a0^-1
iodine g min: r = 0.2113 a0, g = 6.892 a0^-1
iodine g min: r = 0.6014 a0, g = 1.882 a0^-1
iodine g min: r = 2.0181 a0, g = 1.479 a0^-1
iodine g max: r = 0.1071 a0, g = 24.184 a0^-1
iodine g max: r = 0.3622 a0, g = 12.321 a0^-1
iodine g max: r = 1.0444 a0, g = 4.654 a0^-1
iodine g max: r = 3.9878 a0, g = 1.767 a0^-1
checks complete
```
